# From the hopping master equation to the Miller-Abrahams resistor network

**Q.** Electrons hopping between traps in an oxide obey a nonlinear rate equation, with rates that change when a field is applied. I doubt that this can reduce to ordinary resistors. What equation do you start from?

**A.** Each trap \(i\) has one level \(E_i\) and holds at most one electron; spin is left out for now. Let \(n_i\) be 0 or 1, \(p_i=\langle n_i\rangle\), and \(W_{ij}\) the hop rate from an occupied site \(i\) to an empty site \(j\). The true gain of \(i\) from \(j\) is \(\langle n_j(1-n_i)\rangle W_{ji}\). The mean-field approximation replaces this average by a product:
\[
\frac{dp_i}{dt}=\sum_j\left[p_j(1-p_i)W_{ji}-p_i(1-p_j)W_{ij}\right]+\text{contact terms}.
\]
The lattice is a heat bath at temperature \(T\), so the rates obey detailed balance at whatever values the levels have at that moment:
\[
\frac{W_{ij}}{W_{ji}}=e^{(E_i-E_j)/kT}.
\]

**Q.** What does equilibrium look like in this equation?

**A.** Measure energies from the equilibrium Fermi level and try \(f_i=1/(1+e^{E_i/kT})\). Then \(f_i/(1-f_i)=e^{-E_i/kT}\), and the ratio of the two opposite flows on a bond is
\[
\frac{f_i(1-f_j)W_{ij}}{f_j(1-f_i)W_{ji}}
=e^{-E_i/kT}\,e^{E_j/kT}\,e^{(E_i-E_j)/kT}=1 .
\]
Every bond balances separately. The common value of the two flows is the equilibrium exchange rate,
\[
\Gamma_{ij}=f_i(1-f_j)W_{ij}=\Gamma_{ji}.
\]
It counts hops per second in one direction while no net current flows.

**Q.** Now apply a voltage. The levels move, the occupations move and the rates move. Surely you need the derivative of every rate?

**A.** Let the levels become \(E_i+u_i\), with \(u_i=-e\phi_i\) for electrons of charge \(-e\) in an electrostatic potential \(\phi_i\). Instead of \(p_i\), use a variable \(\mu_i\) defined by
\[
\frac{p_i}{1-p_i}=e^{(\mu_i-E_i-u_i)/kT}.
\]
For one level this only renames \(p_i\); it does not assume local equilibrium. The ratio of the opposite flows is now
\[
\frac{p_i(1-p_j)W_{ij}}{p_j(1-p_i)W_{ji}}
=e^{(\mu_i-E_i-u_i)/kT}\,e^{-(\mu_j-E_j-u_j)/kT}\,e^{(E_i+u_i-E_j-u_j)/kT}
=e^{(\mu_i-\mu_j)/kT}.
\]
The levels and their shifts have cancelled. The net electron flow from \(i\) to \(j\) is therefore
\[
J_{ij}=p_j(1-p_i)W_{ji}\left[e^{(\mu_i-\mu_j)/kT}-1\right],
\]
which holds at any driving force within the mean-field equation.

To first order the bracket is \((\mu_i-\mu_j)/kT\). Because it is already small, its prefactor is needed only at equilibrium, where it equals \(\Gamma_{ij}\):
\[
J_{ij}=\Gamma_{ij}\,\frac{\mu_i-\mu_j}{kT}.
\]
The rates do change in first order, but that change multiplies a bracket that is itself first order, so it enters the current in second order.

**Q.** The Miller-Abrahams rate has a kink where two levels coincide. Its derivative does not exist there.

**A.** No derivative was used. The prefactor must only tend to \(\Gamma_{ij}\) as the perturbation vanishes, and continuity of the rates ensures that. At a kink the second-order term may contain an absolute value, but the first-order term is unaffected. A rate that jumped at equal levels would break the argument.

**Q.** Where does \(e^2\) come from, and what is the voltage at a node?

**A.** The electric current from \(i\) to \(j\) is \(I_{ij}=-eJ_{ij}\). Define the electrochemical voltage \(V_i=-\mu_i/e\), so that \(\mu_i-\mu_j=-e(V_i-V_j)\). The two minus signs cancel:
\[
I_{ij}=G_{ij}(V_i-V_j),\qquad G_{ij}=\frac{e^2\Gamma_{ij}}{kT}.
\]
This is the Miller-Abrahams conductance. The node voltage \(V_i\) is not the electrostatic potential \(\phi_i\), since it also contains the change in occupation.

**Q.** A network needs terminals. Does a metal electrode fit the same rule?

**A.** Let site \(i\) exchange electrons elastically with a metal of chemical potential \(\mu_c\). The metal fills the empty site at rate \(\gamma_iF\) and drains the full one at rate \(\gamma_i(1-F)\), where \(F\) is the metal's Fermi function at energy \(E_i+u_i\). The net flow into the site is
\[
J_{ci}=\gamma_i\left[F(1-p_i)-(1-F)p_i\right]=\gamma_i(F-p_i).
\]
The function \(1/(1+e^{x})\) has derivative \(-f(1-f)\). To first order, then,
\[
F=f_i+f_i(1-f_i)\frac{\mu_c-u_i}{kT},\qquad
p_i=f_i+f_i(1-f_i)\frac{\mu_i-u_i}{kT}.
\]
Subtraction removes \(u_i\) and leaves \(J_{ci}=\gamma_if_i(1-f_i)(\mu_c-\mu_i)/kT\). The equilibrium exchange rate of this contact is the filling rate \(\gamma_if_i\) times the probability \(1-f_i\) that the site is empty, so the same conductance law holds.

**Q.** You have linearised the currents. The master equation also has a time derivative.

**A.** That term supplies capacitors. Since \(\ln[p/(1-p)]\) has derivative \(1/[p(1-p)]\), the definition of \(\mu_i\) gives
\[
\mu_i=u_i+\frac{kT}{f_i(1-f_i)}\,\delta p_i .
\]
Insert \(\mu_i=-eV_i\) and \(u_i=-e\phi_i\), and solve for the extra charge on the site:
\[
-e\,\delta p_i=C_i(V_i-\phi_i),\qquad C_i=\frac{e^2f_i(1-f_i)}{kT}.
\]
The linearised master equation is then
\[
C_i\frac{d(V_i-\phi_i)}{dt}=-\sum_jG_{ij}(V_i-V_j),
\]
with the contacts included in the sum. In steady state the left side vanishes and Kirchhoff's current law remains. The potentials \(\phi_i\) have dropped out, so the linear dc conductance does not depend on how the applied potential is distributed inside the film. The equilibrium levels still matter, through \(\Gamma_{ij}\).

**Q.** Can I recover a familiar result in a simple case?

**A.** Take a cubic lattice of spacing \(b\) with equal levels and nearest-neighbour rate \(w\). Every bond has \(G=e^2f(1-f)w/kT\). One bond crosses each area \(b^2\) over each length \(b\), so the conductivity is \(\sigma=G/b\). With electron density \(n=f/b^3\) and single-particle diffusion constant \(D=wb^2\),
\[
\sigma=\frac{e^2n(1-f)D}{kT}.
\]
For \(f\ll1\) this is the Nernst-Einstein relation. The factor \(1-f\) is the chance that the target site is free.

**Q.** The usual Miller-Abrahams resistor has absolute values of energies in an exponent. I see none.

**A.** They come from a particular rate,
\[
W_{ij}=\nu e^{-2r_{ij}/a}\min\left[1,e^{-(E_j-E_i)/kT}\right],
\]
with attempt rate \(\nu\), distance \(r_{ij}\) and decay length \(a\) of the trap wave function. Write \(x_i=E_i/kT\). Then
\[
f_i=\frac{e^{-x_i/2}}{2\cosh(x_i/2)},\qquad
1-f_j=\frac{e^{x_j/2}}{2\cosh(x_j/2)},
\]
\[
\min\left[1,e^{-(x_j-x_i)}\right]=e^{-(x_j-x_i)/2}\,e^{-|x_j-x_i|/2}.
\]
The last line gives \(e^{-(x_j-x_i)}\) for an upward hop and 1 for a downward one. In the product the factors \(e^{\pm(x_j-x_i)/2}\) cancel:
\[
\Gamma_{ij}=\nu e^{-2r_{ij}/a}\,\frac{e^{-|x_i-x_j|/2}}{4\cosh(x_i/2)\cosh(x_j/2)}.
\]
Now use \(2\cosh(x/2)=e^{|x|/2}(1+e^{-|x|})\). If both levels are many \(kT\) from the Fermi level, the brackets tend to 1 and
\[
\Gamma_{ij}\to\nu\exp\left[-\frac{2r_{ij}}{a}-\frac{|E_i|+|E_j|+|E_i-E_j|}{2kT}\right].
\]
In general the full rate is this form divided by \((1+e^{-|x_i|})(1+e^{-|x_j|})\). It therefore lies between one quarter of the form, reached when both levels sit at the Fermi level, and the form itself.

**Q.** Show me one bond in numbers.

**A.** Consider an 8 nm HfO2-like film between TiN electrodes at 300 K, where \(kT=25.85\) meV. The electrode material matters because traps near the metal's Fermi level lie one barrier height below the oxide conduction band. With a barrier \(\Phi=2.2\) eV and mass \(m=0.20\,m_e\), both rough typical values, \(a=\hbar/\sqrt{2m\Phi}=0.294\) nm. The attempt rate is \(10^{13}\) s\(^{-1}\). The same prefactor is assumed for the contacts, \(\gamma_i=\nu e^{-2z_i/a}\) with \(z_i\) the distance to the electrode; making it ten times larger or smaller there changes the film conductance found below by about a factor of two. Forty traps are placed at random in a cell 10 nm wide, repeated sideways, and their levels scatter about the Fermi level with standard deviation 0.10 eV.

The trap-trap bond that dissipates most has \(r=1.984\) nm, \(E_i=-0.0054\) eV and \(E_j=0.1457\) eV. The downward rate is
\[
W_{ji}=10^{13}\,e^{-2(1.984)/0.2943}\approx1.39\times10^{7}\ \text{s}^{-1}.
\]
The upward rate carries the extra factor \(e^{-0.1511/0.02585}\approx2.9\times10^{-3}\), so \(W_{ij}=4.03\times10^{4}\) s\(^{-1}\). With \(f_i=0.552\) and \(f_j=0.00356\),
\[
\Gamma_{ij}=0.552\times0.996\times4.03\times10^{4}\approx2.22\times10^{4}\ \text{s}^{-1},
\]
\[
\Gamma_{ji}=0.00356\times0.448\times1.39\times10^{7}\approx2.22\times10^{4}\ \text{s}^{-1}.
\]
The slow hop starts from a site that is about half filled and the fast hop from a nearly empty one. The conductance is
\[
G_{ij}=\frac{(1.602\times10^{-19}\ \text{C})(2.22\times10^{4}\ \text{s}^{-1})}{0.02585\ \text{V}}\approx1.38\times10^{-13}\ \text{S}.
\]

**Q.** One bond is not a film. Does the whole network reproduce the nonlinear equation?

**A.** Kirchhoff's law for the cell gives \(3.241\times10^{-13}\) S. As a test, the nonlinear steady state was solved at \(\pm0.1\) mV with all rates recomputed at the shifted levels. It gave the same four digits for a uniform field and for random interior level shifts of up to 0.1 meV. Dividing by the cell area of \(10^{-12}\) cm\(^2\) gives 0.324 S/cm\(^2\).

Using the far-level form for the trap-trap bonds, with the contacts unchanged, would make this 1.45 times larger, because several relevant levels are not far from the Fermi level on the scale of \(kT\).

**Q.** How small must the voltage be?

**A.** On the bonds that matter, \(|\mu_i-\mu_j|\) must be much smaller than \(kT\). So must \(|\mu_i-u_i|\) at their ends, which keeps the prefactor near \(\Gamma_{ij}\). A small average field is not enough. In the linear network the bond above takes 75% of the applied voltage, which would put \(kT/e\) on it at a film bias of only 35 mV. In a uniform field of one polarity, the nonlinear current divided by the linear prediction is 1.02 at 10 mV, 1.39 at 0.1 V, 2.45 at 0.5 V and 1.69 at 1 V. A random cell is not symmetric: with the field reversed, the ratios are 0.98, 1.05, 1.82 and 2.07.

**Q.** Why does the ratio come down again?

**A.** These hop rates cannot exceed \(\nu e^{-2r_{ij}/a}\), and the contact rates are bounded in the same way. The current through any cut across the film is thus bounded, whatever the voltage, and its ratio to a linear law must finally fall at least as fast as \(1/V\). If the model is continued to 3 V, where a real film may be close to breakdown, the current of this cell levels off near \(7.6\times10^{-13}\) A. In the first polarity it has reached 52% of that limit at 0.5 V and 72% at 1 V. The current thus still rises there, by a factor \(2\times1.69/2.45\approx1.4\), but more slowly than the voltage, and the ratio drops.

This limit belongs to the model, which keeps the tunnelling factors fixed. In a real film the field also tilts the barriers, both between traps and at the contacts. A WKB estimate, with hops at the energy of the upper level and contact tunnelling at the trap level, and with only the field-induced shifts \(u_i\), not the scatter of the \(E_i\), counted in the barrier height, changes the ratio at 1 V from 1.69 to about 1.8 in the first polarity and from 2.07 to about 3.1 in the other. The current is then still rising at 3 V in both. The estimate is sensitive to the contacts: if electrons tunnel there at the higher of the trap level and the metal's chemical potential, the first figure becomes 2.5 and the ratio hardly falls between 0.5 and 1 V. It is as sensitive to the level scatter: counting the \(E_i\) in the barrier height too, and dividing by the linear conductance recomputed with those barriers, gives about 1.2 and 2.1 at 1 V for contact tunnelling at the trap level, with the current still rising at 3 V. These figures show a trend only.

**Q.** My deepest doubt is the product \(p_j(1-p_i)\). Is the network right once correlations are kept?

**A.** If the electrons interact only through single occupancy, the network gives an upper bound. The equilibrium probability \(\pi(s)\) of a configuration \(s\) then factorises over sites, but the driven one need not. Write it to first order as \(\pi(s)[1+\psi(s)-\sum_i n_iu_i/kT]\). The last term cancels the effect of the level shifts on the ratio of opposite flows, just as \(u_i\) cancelled for one bond. Let \(K_{ss'}\) be the equilibrium exchange rate between two configurations, and let \(A_{ss'}\) be \(\mu_c\) when an electron enters from contact \(c\), \(-\mu_c\) when it leaves, and zero for an internal hop. The argument used for one bond gives the net first-order flow
\[
j_{ss'}=K_{ss'}\left[\psi(s)-\psi(s')+A_{ss'}/kT\right].
\]
Stationarity, \(\sum_{s'}j_{ss'}=0\), is the condition for a minimum over \(\psi\) of
\[
\mathcal D=\sum_{\text{pairs}}K_{ss'}\left[\psi(s)-\psi(s')+A_{ss'}/kT\right]^2 .
\]
Different contacts count as separate pairs. At the minimum, one factor of the square times \(K_{ss'}\) is \(j_{ss'}\). The \(\psi\) terms then sum to zero by stationarity, which leaves \(\sum jA/kT\). If \(J\) electrons per second pass between contacts whose chemical potentials differ by \(eV\), this sum is \(JeV/kT=GV^2/kT\), because \(G=eJ/V\).

Now allow only trial functions \(\psi=\sum_i n_ib_i/kT\). A hop from \(i\) to \(j\) contributes \((b_i-b_j)^2/(kT)^2\), and summing \(K\) over the other sites gives \(f_i(1-f_j)W_{ij}=\Gamma_{ij}\) by factorisation. Contacts contribute \((\mu_c-b_i)^2/(kT)^2\) with their own exchange rates. Minimising over the \(b_i\) gives Kirchhoff's law for our network. A minimum over fewer functions cannot be lower, so \(G\le G_{\text{network}}\).

**Q.** How far below can the true value lie?

**A.** For the eight busiest traps taken alone, solving all \(2^8\) configurations gives 0.82 of their network conductance. Those eight carry only 0.34 of the film's network conductance, so 0.82 is not a correction for the film. In twelve four-site chains with equal tunnelling factors, contacts at the ends and the same level scatter, the ratio ranged from 0.30 to 0.99. Twelve chains do not show the worst case: among 2000 chains drawn in the same way, the median ratio was about 0.67, twelve chains lay below 0.1 and the lowest gave 0.014. Mean field can thus miss by more than a factor of ten in a rare, strongly disordered single path.

**Q.** Would a real TiN/HfO2/TiN capacitor leak this much?

**A.** A good one should leak far less. The model gives \(3\times10^{-3}\) A/cm\(^2\) at 10 mV, whereas a rough target for memory capacitors is \(10^{-7}\) A/cm\(^2\) near 1 V. The trap density, \(5\times10^{19}\) cm\(^{-3}\), is high and suits a defective film, and placing the trap levels near the Fermi level also favours conduction: moving them all by 0.3 eV, up or down, lowers the conductance by a factor of 400 or more. Another assumption that matters greatly is that the lattice does not relax around a trapped electron. Marcus rates with a rough reorganisation energy of 1 eV per transition, for hops and contacts alike and with the same prefactors, multiply the conductance by \(1.5\times10^{-4}\). A hop relaxes the lattice at two traps, so if each trap alone contributed 1 eV, a hop would need 2 eV and the factor would be \(3\times10^{-7}\). Marcus rates obey detailed balance, so the network law survives and only \(\Gamma_{ij}\) changes.

Coulomb repulsion is also not small: at the typical spacing of 2.7 nm it is about 27 meV for a relative permittivity of 20, close to \(kT\). Its effect on the current was not calculated. Direct tunnelling, about \(6\times10^{-16}\) S/cm\(^2\), and thermionic emission, smaller still, are negligible here.

**Q.** And how firm is the number within the model?

**A.** It is good to an order of magnitude at best. Among forty other random cells of the same size, the 10th and 90th percentiles were 0.14 and 2.8 S/cm\(^2\). A wide film averages over many such regions: cells 20 and 40 nm wide gave means of about 1.0 and 1.3 S/cm\(^2\), each with a standard error just under 0.1, or three to four times the value of the cell used here. For the original cell, lowering the mass to \(0.15\,m_e\) raises the conductance 8.9 times, since \(a\) sits in an exponent. Heating to 358 K with everything else fixed raises it 1.45 times. Spin degeneracy shifts the levels by \(-kT\ln2\) in the occupations and doubles the rate at which a metal fills an empty trap; together these multiply the conductance by 0.95. Merely shifting the levels everywhere, also in the metal's Fermi function, would give 0.84. The numerical output below lists the remaining values.

## Computed results

```
temperature 300 K, kT = 25.852 meV
film thickness 8.0 nm, cell side 10.0 nm
trap density 5.0e+19 cm^-3, traps in cell 40
barrier 2.20 eV, mass 0.20 m_e
decay length a = 0.2943 nm
level disorder 0.10 eV, attempt rate 1.0e+13 1/s
minimum trap separation 0.6 nm, depth 0.5 nm
Bond i-j with the largest dissipation:
  distance 1.9839 nm
  E_i = -0.00539 eV, E_j = 0.14570 eV
  f_i = 0.55194, f_j = 0.00356
  W_ij = 4.0345e+04 1/s, W_ji = 1.3929e+07 1/s
  exchange i to j 2.2189e+04 1/s
  exchange j to i 2.2189e+04 1/s
  conductance 1.3751e-13 S
  node capacitance C_i = 1.533e-18 F
  share of bias 0.747, share of power 0.237
  film bias that puts kT/e on it 0.0346 V
Film:
  network conductance of cell 3.24095e-13 S
  master equation, uniform field: 3.24095e-13 S
  master equation, random potential: 3.24096e-13 S
  conductance per area 3.2409e-01 S/cm2
  current density at 10 mV, linear 3.241e-03 A/cm2
  slowest relaxation time 2.351e-06 s
  far-level exponential form / full form 1.450
  40 other samples, 10th percentile 1.40e-01 S/cm2
  40 other samples, median 6.29e-01 S/cm2
  40 other samples, 90th percentile 2.76e+00 S/cm2
Nonlinear current / linear current:
  0.01 V (0.0125 MV/cm): 1.0221
  0.10 V (0.1250 MV/cm): 1.3922
  0.50 V (0.6250 MV/cm): 2.4482
  1.00 V (1.2500 MV/cm): 1.6917
Many-particle conductance / network conductance:
  8 busiest traps 0.8216
  (their network carries 0.344 of the film's)
  12 four-site chains: 0.3011 to 0.9862
Neglected or varied effects:
  Coulomb energy at 2.71 nm, eps_r 20: 26.5 meV
  Marcus rates, 1.0 eV: G ratio 1.50e-04
  bare factor exp(-lambda/4kT) 6.31e-05
  direct tunnelling 6.37e-16 S/cm2
  thermionic emission 9.21e-30 S/cm2
  spin degeneracy as level shift: G ratio 0.837
  mass 0.15 m_e: G ratio 8.91
  358 K: G ratio 1.452
```
